# Transforming Bloch spinor coefficients under space-group operations and time reversal: a program that tests the result

```python
# Result under test (Hartree atomic units).
# psi_sigma(r) = sum_G c_sigma(G) exp(i(k+G).r);  g={R|t}: r -> R r + t
# (P_g psi)(r) = U psi(R^-1 (r-t)), U = SU(2) matrix of Rp = det(R) R; T = -i sigma_y K.
# s=+1: P_g, s=-1: T P_g.  Image lives at k' = s R k + G0 with
#   s=+1: c'(G') = exp(-i(k'+G').t) U c(R^-1(G'+G0))
#   s=-1: c'(G') = exp(-i(k'+G').t) U (-i sigma_y) conj c(-R^-1(G'+G0))
# Reduced: A = lattice columns, B = 2 pi A^-T, R A = A W, k = B kap, G = B m, t = A tau,
#   kap' = s W^-T kap + m0, source index m = s W^T (m'+m0).
# Model: H = p^2/2 + V + LAM sigma.(grad V x p) + h sigma_z, V = sum of Gaussian wells.
import itertools
import numpy as np
from scipy.linalg import expm
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants, alpha

EV = physical_constants['Hartree energy in eV'][0]
ECUT, LAM = 5.0, 0.5
SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
TSP = -1j * SIG[1]

def crystal(a, c, atoms):  # atoms: (reduced position, depth V0, width w)
    A = np.array([[a, -a / 2, 0], [0, a * np.sqrt(3) / 2, 0], [0, 0, c]])
    return dict(A=A, B=2 * np.pi * np.linalg.inv(A).T, vol=np.linalg.det(A),
                atoms=[(np.array(x, float), v, w) for x, v, w in atoms])

def find_ops(cr):
    met = cr['A'].T @ cr['A']
    Ws = np.array(list(itertools.product((-1, 0, 1), repeat=9))).reshape(-1, 3, 3)
    keep = np.abs(np.einsum('nji,jk,nkl->nil', Ws, met, Ws) - met).max(axis=(1, 2)) < 1e-9
    at, ops = cr['atoms'], []
    def same(x, y):
        d = x - y
        return np.abs(d - np.round(d)).max() < 1e-9
    for W in Ws[keep]:
        for xj, vj, wj in at:
            tau = xj - W @ at[0][0]
            tau = tau - np.floor(tau + 1e-9)
            if all(any(v == v2 and w == w2 and same(W @ x + tau, y) for y, v2, w2 in at)
                   for x, v, w in at):
                ops.append((W, tau))
    return ops

def basis(cr, kap, fixed=False):
    n = [int(np.sqrt(2 * ECUT) * np.linalg.norm(cr['A'][:, i]) / (2 * np.pi)) + 3 for i in range(3)]
    m = np.array(list(itertools.product(*[range(-x, x + 1) for x in n])))
    K = (m + (0 if fixed else kap)) @ cr['B'].T
    return m[(K ** 2).sum(1) / 2 <= ECUT]

def ham(cr, kap, ms, spin=True, h=0.0):
    K = (ms + kap) @ cr['B'].T
    d = K[:, None] - K[None]
    V = sum(-v * (2 * np.pi * w * w) ** 1.5 / cr['vol']
            * np.exp(-(d ** 2).sum(2) * w * w / 2 - 1j * (d @ (cr['A'] @ x)))
            for x, v, w in cr['atoms'])
    H0 = V + np.diag((K ** 2).sum(1) / 2)
    if not spin:
        return H0
    X = np.cross(K[:, None], K[None])
    H = np.kron(np.eye(2), H0) + h * np.kron(SIG[2], np.eye(len(ms)))
    return H + sum(np.kron(SIG[j], LAM * 1j * V * X[:, :, j]) for j in range(3))

def solve(cr, kap, spin=True, h=0.0, fixed=False):
    ms = basis(cr, kap, fixed)
    e, v = np.linalg.eigh(ham(cr, kap, ms, spin, h))
    return ms, e, v.T.reshape(len(e), 2 if spin else 1, len(ms))

def cart(cr, W):
    R = cr['A'] @ W @ np.linalg.inv(cr['A'])
    return R, np.linalg.det(R) * R

def su2(cr, W):
    rv = Rotation.from_matrix(cart(cr, W)[1]).as_rotvec()
    th = np.linalg.norm(rv)
    n = rv / th if th > 1e-12 else np.array([0, 0, 1.0])
    U = np.cos(th / 2) * np.eye(2) - 1j * np.sin(th / 2) * np.tensordot(n, SIG, 1)
    assert np.abs(U - expm(-0.5j * np.tensordot(rv, SIG, 1))).max() < 1e-12
    return U

def inv_t(W):
    return np.round(np.linalg.inv(W).T).astype(int)

def rotate(cr, kap, ms, c, W, tau, s, m0=None, var=''):
    """The derived formula; var switches on a deliberate error or gauge change."""
    kr = s * inv_t(W) @ kap
    m0 = -np.round(kr).astype(int) if m0 is None else np.array(m0)
    kp = kr + m0
    mp = basis(cr, kp)
    src = s * (mp + (-m0 if var == 'G0 sign' else m0)) @ (W.T if var == 'W for W^T' else W)
    look = {tuple(m): i for i, m in enumerate(ms)}
    idx = np.array([look.get(tuple(m), -1) for m in src])
    if var == '':
        assert sorted(idx) == list(range(len(ms)))
    d = np.where(idx >= 0, c[:, idx], 0)
    arg = {'no phase': 0 * mp, 'phase sign': -(kp + mp), 'G only': mp,
           'unrotated phase': kap + src}.get(var, kp + mp)
    if s < 0 and var != 'no conj':
        d = d.conj()
    if c.shape[0] == 2:
        if s < 0 and var != 'no sigma_y':
            d = TSP @ d
        U = su2(cr, W)
        d = {'no U': np.eye(2), 'U dagger': U.conj().T}.get(var, U) @ d
    return kp, m0, mp, np.exp(-2j * np.pi * (arg @ tau)) * d

def from_definition(cr, kap, ms, c, W, tau, s, kp, mp):
    n = 2 * np.abs(mp).max(0) + 2
    x = np.stack(np.meshgrid(*[np.arange(i) / i for i in n], indexing='ij'), -1).reshape(-1, 3)
    r = x @ cr['A'].T
    r0 = np.linalg.solve(cart(cr, W)[0], (r - cr['A'] @ tau).T)
    psi = su2(cr, W) @ (c @ np.exp(1j * ((ms + kap) @ cr['B'].T) @ r0))
    if s < 0:
        psi = TSP @ psi.conj()
    u = (psi * np.exp(-1j * (r @ (cr['B'] @ kp)))).reshape(2, *n)
    F = np.fft.fftn(u, axes=(1, 2, 3)) / np.prod(n)
    return F[:, mp[:, 0], mp[:, 1], mp[:, 2]], (abs(F) ** 2).sum()

def resid(cr, kp, mp, c, e, h=0.0):
    y = c.ravel() / np.linalg.norm(c)
    return np.linalg.norm(ham(cr, kp, mp, c.shape[0] == 2, h) @ y - e * y)

def spin_of(c):
    return np.einsum('ag,jab,bg->j', c.conj(), SIG, c).real

def z(x):
    return f"{x.real:+.5f}{x.imag:+.5f}i"

def vec(x):
    return "(" + ", ".join(f"{t:.5f}" for t in x) + ")"

a, cc, uu, V0, wd = 6.0, 8.0, 0.25, 1.5, 1.0
hel = crystal(a, cc, [((uu, 0, 1 / 3), V0, wd), ((0, uu, 2 / 3), V0, wd), ((-uu, -uu, 0), V0, wd)])
sh = np.array([0.1, 0.25, 0.15])
wz = crystal(6.0, 10.0, [(sh + p, v, w) for p, v, w in [
    ((1 / 3, 2 / 3, 0), 1.5, 1.0), ((2 / 3, 1 / 3, 0.5), 1.5, 1.0),
    ((1 / 3, 2 / 3, 0.375), 1.0, 1.2), ((2 / 3, 1 / 3, 0.875), 1.0, 1.2)]])
kap = np.array([0.4, 0.25, 0.2])
print(f"P3_121: a={a} c={cc} bohr u={uu} V0={V0} Ha w={wd} bohr vol={hel['vol']:.3f} bohr^3")
print(f"Ecut={ECUT} Ha lambda={LAM} bohr^2 (alpha^2/4={alpha**2/4:.4e} bohr^2) kap={vec(kap)}")
print("P6_3mc: a=6 c=10 bohr u=0.375 wells (1.5 Ha,1 bohr),(1 Ha,1.2 bohr) origin shift", vec(sh))

# matrix elements of H against real-space quadrature of V and grad V
ms = basis(hel, kap); N = len(ms); H = ham(hel, kap, ms)
x = np.stack(np.meshgrid(*[np.arange(i) / i for i in (16, 16, 20)], indexing='ij'), -1).reshape(-1, 3)
Vr, gV = np.zeros(len(x)), np.zeros((len(x), 3))
for xa, v, w in hel['atoms']:
    for L in itertools.product(range(-2, 3), repeat=3):
        d = (x - xa - L) @ hel['A'].T
        g = -v * np.exp(-(d ** 2).sum(1) / (2 * w * w))
        Vr += g; gV += -d / (w * w) * g[:, None]
small = np.argsort((((ms + kap) @ hel['B'].T) ** 2).sum(1))[:8]
err = 0
for i, j in itertools.permutations(small, 2):
    ph = np.exp(-2j * np.pi * (x @ (ms[i] - ms[j])))
    ax = np.cross((ph[:, None] * gV).mean(0), hel['B'] @ (ms[j] + kap))
    blk = (ph * Vr).mean() * np.eye(2) + LAM * np.tensordot(ax, SIG, 1)
    err = max(err, np.abs(blk - H[np.ix_([i, i + N], [j, j + N])]).max())
assert err < 1e-10
print(f"H elements vs quadrature: max error {err:.1e} Ha")

allops = {}
for name, cr, nop in (("P3_121", hel, 6), ("P6_3mc", wz, 12)):
    ops = allops[name] = find_ops(cr)
    assert len(ops) == nop
    ms, e, v = solve(cr, kap); ms1, e1, v1 = solve(cr, kap, spin=False)
    assert e[1] - e[0] > 1e-6
    worst, nG0, nimp = np.zeros(5), 0, 0
    for (W, tau), s in itertools.product(ops, (1, -1)):
        R, Rp = cart(cr, W); U = su2(cr, W)
        assert np.abs(R @ cr['B'] - cr['B'] @ inv_t(W)).max() < 1e-12
        assert abs(np.linalg.det(U) - 1) < 1e-12 and np.abs(TSP @ U.conj() - U @ TSP).max() < 1e-12
        for j in range(3):
            assert np.abs(U @ SIG[j] @ U.conj().T - np.tensordot(Rp[:, j], SIG, 1)).max() < 1e-12
        kp, m0, mp, c = rotate(cr, kap, ms, v[0], W, tau, s)
        F, nrm = from_definition(cr, kap, ms, v[0], W, tau, s, kp, mp)
        _, ed, vd = solve(cr, kp)
        _, _, mq, c1 = rotate(cr, kap, ms1, v1[0], W, tau, s)
        s0, sd = spin_of(v[0]), spin_of(vd[0])
        worst = np.maximum(worst, [
            max(np.abs(F - c).max(), abs(nrm - 1), abs(np.linalg.norm(c) - 1)),
            max(resid(cr, kp, mp, c, e[0]), np.abs(ed - e).max()),
            abs(1 - abs(np.vdot(vd[0], c))), np.abs(sd - s * Rp @ s0).max(),
            resid(cr, kp, mq, c1, e1[0])])
        nG0 += int(m0.any())
        if np.linalg.det(R) < 0:
            nimp += 1
            assert np.linalg.norm(sd - s * R @ s0) > 1e-2
            assert resid(cr, kp, mp, rotate(cr, kap, ms, v[0], W, tau, s, var='no U')[3], e[0]) > 1e-5
    assert worst[0] < 1e-11 and worst[1] < 1e-10 and worst[4] < 1e-10 and worst[2:4].max() < 1e-7
    assert nG0 > 0
    print(f"{name}: {len(ops)} ops x2, {nimp} improper, {nG0} with G0!=0, {len(ms)} plane waves")
    print(f"  max err: FFT {worst[0]:.0e}, H {worst[1]:.0e} Ha, overlap {worst[2]:.0e}, "
          f"spin {worst[3]:.0e}, spinless H {worst[4]:.0e} Ha")

# worked example: 3_1 screw and T times screw
ops = allops["P3_121"]
W3 = np.array([[0, -1, 0], [1, -1, 0], [0, 0, 1]])
W, tau = [o for o in ops if (o[0] == W3).all()][0]
assert np.abs(tau - [0, 0, 1 / 3]).max() < 1e-9
ms, e, v = solve(hel, kap)
i0 = {tuple(m): i for i, m in enumerate(ms)}
c0 = v[0] * np.exp(-1j * np.angle(v[0][0, i0[(0, 0, 0)]]))
U = su2(hel, W)
print("screw W =", W.tolist(), "tau =", vec(tau))
print("W^-T =", inv_t(W).tolist())
print("U diagonal:", z(U[0, 0]), z(U[1, 1]), f"off-diagonal max {abs(U[0,1])+abs(U[1,0]):.0e}")
print(f"e1(k)={e[0]:.8f} Ha = {e[0]*EV:.5f} eV; e2-e1={e[1]-e[0]:.8f} Ha = {(e[1]-e[0])*EV:.5f} eV")
print("<sigma>(k) =", vec(spin_of(c0)))
show = [(0, 0, 0), (-1, 0, 1), (0, -1, -1)]
for m in show:
    print(f"  m={m} c_up={z(c0[0, i0[m]])} c_dn={z(c0[1, i0[m]])}")
for s, bad in ((1, ('no phase', 'phase sign', 'W for W^T', 'G0 sign', 'no U', 'U dagger')),
               (-1, ('no conj', 'no sigma_y', 'phase sign', 'G0 sign'))):
    kp, m0, mp, c = rotate(hel, kap, ms, c0, W, tau, s)
    _, ed, vd = solve(hel, kp)
    ov = np.vdot(vd[0], c); dev = np.abs(vd[0] * ov - c).max()
    assert dev < 1e-7
    print(f"s={s:+d}: m0={m0.tolist()} kap'={vec(kp)} e1(k') direct={ed[0]:.8f} Ha")
    ip = {tuple(m): i for i, m in enumerate(mp)}
    for m in show:
        q = s * inv_t(W) @ np.array(m) - m0
        j = ip[tuple(q)]
        print(f"  m={m}->m'={tuple(q.tolist())} phase={z(np.exp(-2j*np.pi*(kp+q)@tau))} "
              f"up={z(c[0, j])} dn={z(c[1, j])}")
    print(f"  |overlap|={abs(ov):.10f} coef dev={dev:.0e} residual={resid(hel, kp, mp, c, e[0]):.0e} Ha")
    print("  <sigma>(k') direct =", vec(spin_of(vd[0])))
    for b in bad:
        rb = resid(hel, kp, mp, rotate(hel, kap, ms, c0, W, tau, s, var=b)[3], e[0])
        assert rb > 1e-5
        print(f"  wrong variant '{b}': residual {rb:.3e} Ha")
    cg = rotate(hel, kap, ms, c0, W, tau, s, var='G only')[3]
    assert resid(hel, kp, mp, cg, e[0]) < 1e-10
    assert abs(np.vdot(c, cg) - np.exp(2j * np.pi * kp @ tau)) < 1e-12
    L = np.array([1, -1, 2])
    FL, _ = from_definition(hel, kap, ms, c0, W, tau + L, s, kp, mp)
    assert np.abs(FL - np.exp(-2j * np.pi * kp @ L) * c).max() < 1e-11

# phase evaluated with the unrotated vector fails when t is not along the axis
msw, ew, vw = solve(wz, kap)
Ww, tw = [o for o in allops["P6_3mc"] if (o[0] == W3).all()][0]
kp, _, mp, cb = rotate(wz, kap, msw, vw[0], Ww, tw, 1, var='unrotated phase')
rb = resid(wz, kp, mp, cb, ew[0])
assert rb > 1e-4
print(f"P6_3mc C3 tau={vec(tw)}: unrotated-vector phase residual {rb:.3e} Ha")

# composition law
nminus = 0
for (W1, t1), (W2, t2) in itertools.product(ops, ops):
    Wc, tc = [o for o in ops if (o[0] == W1 @ W2).all()][0]
    L = W1 @ t2 + t1 - tc
    assert np.abs(L - np.round(L)).max() < 1e-9
    eta = np.trace(su2(hel, W1) @ su2(hel, W2) @ su2(hel, Wc).conj().T).real / 2
    assert abs(abs(eta) - 1) < 1e-12
    nminus += int(eta < 0)
    ka, _, ma, ca = rotate(hel, kap, ms, c0, W2, t2, 1)
    kb, _, mb, cb = rotate(hel, ka, ma, ca, W1, t1, 1)
    kc, _, mc, ccf = rotate(hel, kap, ms, c0, Wc, tc, 1)
    assert np.abs(kb - kc).max() < 1e-12 and (mb == mc).all()
    assert np.abs(cb - eta * np.exp(-2j * np.pi * kc @ L) * ccf).max() < 1e-11
assert nminus > 0
print(f"composition: {len(ops)**2} products hold, {nminus} with eta=-1")

# screw eigenvalues on the axis
kz = np.array([0, 0, 0.2]); mz, ez, vz = solve(hel, kz); mus = []
for n in range(6):
    if min(abs(ez[n] - ez[j]) for j in range(8) if j != n) > 1e-6:
        mus.append(np.vdot(vz[n], rotate(hel, kz, mz, vz[n], W, tau, 1)[3]))
        assert abs(mus[-1] ** 3 + np.exp(-2j * np.pi * kz[2])) < 1e-7
assert len(mus) >= 2
print("kap=(0,0,0.2) screw eigenvalue args (deg):", " ".join(f"{np.degrees(np.angle(m)):.2f}" for m in mus))
print("  mu^3 =", z(mus[0] ** 3), " -exp(-2 pi i kap3) =", z(-np.exp(-2j * np.pi * kz[2])))

# Kramers at k = G0/2
kt, E3, t0, g0 = np.array([0.5, 0, 0.5]), np.eye(3, dtype=int), np.zeros(3), (1, 0, 1)
for spin, sq in ((True, -1), (False, 1)):
    mt, et, vt = solve(hel, kt, spin)
    c1 = rotate(hel, kt, mt, vt[0], E3, t0, -1, g0)[3]
    c2 = rotate(hel, kt, mt, c1, E3, t0, -1, g0)[3]
    assert resid(hel, kt, mt, c1, et[0]) < 1e-10 and abs(np.vdot(vt[0], c2) - sq) < 1e-12
    if spin:
        assert abs(np.vdot(vt[0], c1)) < 1e-12 and np.abs(et[::2] - et[1::2]).max() < 1e-10
    print(f"kap=(.5,0,.5) m0={g0} spin={spin}: T^2={np.vdot(vt[0], c2).real:+.6f} "
          f"|<c|Tc>|={abs(np.vdot(vt[0], c1)):.6f} e2-e1={et[1]-et[0]:.2e} Ha")

# exchange field: survival rule
hx = 0.05; mh, eh, vh = solve(hel, kap, h=hx); good, fail = [], []
for (W1, t1), s in itertools.product(ops, (1, -1)):
    kp, _, mp, c = rotate(hel, kap, mh, vh[0], W1, t1, s)
    (good if s * cart(hel, W1)[1][2, 2] > 0 else fail).append(resid(hel, kp, mp, c, eh[0], hx))
assert max(good) < 1e-10 and min(fail) > 1e-3
print(f"h={hx} Ha: {len(good)} survive (max {max(good):.0e} Ha), {len(fail)} fail (min {min(fail):.4f} Ha)")

# k-independent sphere |G|^2/2 <= Ecut
kr = inv_t(W) @ kap; m0 = -np.round(kr).astype(int)
mf, ef, _ = solve(hel, kap, fixed=True)
d0 = np.abs(solve(hel, kr, fixed=True)[1][:6] - ef[:6]).max()
d1 = np.abs(solve(hel, kr + m0, fixed=True)[1][:6] - ef[:6]).max()
have = set(map(tuple, mf)); lost = sum(tuple(m) not in have for m in (mf + m0) @ W)
assert d0 < 1e-10 and d1 > 1e-7 and lost > 0
print(f"fixed G sphere ({len(mf)} waves): band shift {d0:.0e} Ha (G0=0), {d1:.2e} Ha (G0!=0), {lost} unmatched")
print("checks complete")
```

Output:

```
P3_121: a=6.0 c=8.0 bohr u=0.25 V0=1.5 Ha w=1.0 bohr vol=249.415 bohr^3
Ecut=5.0 Ha lambda=0.5 bohr^2 (alpha^2/4=1.3313e-05 bohr^2) kap=(0.40000, 0.25000, 0.20000)
P6_3mc: a=6 c=10 bohr u=0.375 wells (1.5 Ha,1 bohr),(1 Ha,1.2 bohr) origin shift (0.10000, 0.25000, 0.15000)
H elements vs quadrature: max error 1.2e-16 Ha
P3_121: 6 ops x2, 0 improper, 8 with G0!=0, 139 plane waves
  max err: FFT 9e-16, H 7e-15 Ha, overlap 7e-16, spin 4e-13, spinless H 6e-15 Ha
P6_3mc: 12 ops x2, 12 improper, 16 with G0!=0, 172 plane waves
  max err: FFT 4e-16, H 1e-14 Ha, overlap 9e-16, spin 7e-13, spinless H 5e-15 Ha
screw W = [[0, -1, 0], [1, -1, 0], [0, 0, 1]] tau = (0.00000, 0.00000, 0.33333)
W^-T = [[-1, -1, 0], [1, 0, 0], [0, 0, 1]]
U diagonal: +0.50000-0.86603i +0.50000+0.86603i off-diagonal max 0e+00
e1(k)=-0.27050062 Ha = -7.36070 eV; e2-e1=0.00455427 Ha = 0.12393 eV
<sigma>(k) = (0.23908, -0.09810, 0.94214)
  m=(0, 0, 0) c_up=+0.50962-0.00000i c_dn=+0.07759-0.02179i
  m=(-1, 0, 1) c_up=+0.05863-0.01839i c_dn=-0.02393+0.01406i
  m=(0, -1, -1) c_up=+0.17745-0.07651i c_dn=-0.00039-0.02842i
s=+1: m0=[1, 0, 0] kap'=(0.35000, 0.40000, 0.20000) e1(k') direct=-0.27050062 Ha
  m=(0, 0, 0)->m'=(-1, 0, 0) phase=+0.91355-0.40674i up=+0.05327-0.50682i dn=+0.07557+0.02798i
  m=(-1, 0, 1)->m'=(0, -1, 1) phase=-0.80902-0.58779i up=-0.04608+0.04065i dn=+0.01149+0.02527i
  m=(0, -1, -1)->m'=(0, 0, -1) phase=-0.10453+0.99452i up=+0.18853+0.04241i dn=+0.01191+0.02580i
  |overlap|=1.0000000000 coef dev=2e-14 residual=5e-15 Ha
  <sigma>(k') direct = (-0.03458, 0.25610, 0.94214)
  wrong variant 'no phase': residual 6.788e-01 Ha
  wrong variant 'phase sign': residual 6.783e-01 Ha
  wrong variant 'W for W^T': residual 1.737e+00 Ha
  wrong variant 'G0 sign': residual 2.977e+00 Ha
  wrong variant 'no U': residual 1.716e-01 Ha
  wrong variant 'U dagger': residual 1.716e-01 Ha
s=-1: m0=[-1, 0, 0] kap'=(-0.35000, -0.40000, -0.20000) e1(k') direct=-0.27050062 Ha
  m=(0, 0, 0)->m'=(1, 0, 0) phase=+0.91355+0.40674i up=-0.07557+0.02798i dn=+0.05327+0.50682i
  m=(-1, 0, 1)->m'=(0, 1, -1) phase=-0.80902+0.58779i up=-0.01149+0.02527i dn=-0.04608-0.04065i
  m=(0, -1, -1)->m'=(0, 0, 1) phase=-0.10453-0.99452i up=-0.01191+0.02580i dn=+0.18853-0.04241i
  |overlap|=1.0000000000 coef dev=4e-14 residual=5e-15 Ha
  <sigma>(k') direct = (0.03458, -0.25610, -0.94214)
  wrong variant 'no conj': residual 5.423e-01 Ha
  wrong variant 'no sigma_y': residual 2.011e-01 Ha
  wrong variant 'phase sign': residual 6.783e-01 Ha
  wrong variant 'G0 sign': residual 2.977e+00 Ha
P6_3mc C3 tau=(0.35000, 0.40000, 0.00000): unrotated-vector phase residual 5.725e-01 Ha
composition: 36 products hold, 13 with eta=-1
kap=(0,0,0.2) screw eigenvalue args (deg): -84.00 36.00 156.00 36.00 -84.00 156.00
  mu^3 = -0.30902+0.95106i  -exp(-2 pi i kap3) = -0.30902+0.95106i
kap=(.5,0,.5) m0=(1, 0, 1) spin=True: T^2=-1.000000 |<c|Tc>|=0.000000 e2-e1=1.72e-15 Ha
kap=(.5,0,.5) m0=(1, 0, 1) spin=False: T^2=+1.000000 |<c|Tc>|=1.000000 e2-e1=2.60e-02 Ha
h=0.05 Ha: 6 survive (max 6e-15 Ha), 6 fail (min 0.1000 Ha)
fixed G sphere (123 waves): band shift 3e-15 Ha (G0=0), 1.75e-03 Ha (G0!=0), 37 unmatched
checks complete
```
